# Silicon displacement in SiC by electrons through carbon recoils

## Problem

A fast electron can knock an atom of a crystal off its site. Suppose that a silicon atom in SiC is displaced when it receives a kinetic energy of at least $T_d=35$ eV. The electron may strike the silicon atom itself, or it may strike a carbon atom that then strikes the silicon.

1. What is the lowest electron kinetic energy that displaces silicon by a direct hit?
2. What is the lowest energy that does so by way of a carbon recoil?
3. Why do the two differ, and how much energy loss or misalignment can the second route bear before its advantage is gone?

Treat both collisions as elastic, binary and, for the thresholds, head-on. The atoms are free and initially at rest, and the carbon loses no energy between the two collisions. Use carbon-12 and silicon-28, with rest energies $M_Cc^2=11177.9$ MeV and $M_{Si}c^2=26060.3$ MeV. The electron has rest energy $mc^2=510.999$ keV, and $E$ denotes its kinetic energy.

## A first estimate by scaling

An electron that bounces straight back from a heavy atom reverses its momentum $p$, so the atom takes $2p$. Its recoil energy is $T=(2p)^2/2M$. With the non-relativistic relation $p^2=2mE$ this becomes

$$T\approx\frac{4m}{M}E,\qquad E\approx\frac{Mc^2\,T}{4mc^2}.$$

For a direct hit on silicon,

$$E\approx\frac{26060.3\times 35\ \text{eV}}{4\times0.510999}\approx 446\ \text{keV}.$$

At a fixed recoil energy the estimate is proportional to the mass of the struck atom. If carbon handed all its energy to silicon, it too would need 35 eV, and the threshold would fall by the mass ratio:

$$E\approx 446\ \text{keV}\times\frac{12.000}{27.977}\approx 191\ \text{keV}.$$

The estimate shows why carbon might help: a lighter atom takes more energy from the same electron. It has two weak points. The electron energy is comparable with $mc^2$, so relativity matters, and atoms of unequal mass do not exchange all their energy.

## Exact solution of the model

### Electron on atom

Let $W=E+mc^2$ be the total energy of the incoming electron, and let the atom recoil with momentum $P$ at an angle $\delta$ to the beam. The outgoing electron has total energy $W-T$ and momentum $p'$. Momentum conservation gives

$$p'^2=p^2+P^2-2pP\cos\delta .$$

The energy–momentum relations for the electron and the atom give

$$c^2p'^2=(W-T)^2-(mc^2)^2=c^2p^2-2WT+T^2,$$

$$c^2P^2=(T+Mc^2)^2-(Mc^2)^2=T^2+2Mc^2T .$$

Insert both into the momentum equation multiplied by $c^2$. The terms $c^2p^2$ and $T^2$ cancel, which leaves

$$c^2pP\cos\delta=T\,(W+Mc^2).$$

Square this, replace $c^2P^2$ by $T(T+2Mc^2)$, and divide by $T$:

$$c^2p^2\cos^2\delta\,(T+2Mc^2)=T\,(W+Mc^2)^2 .$$

Solving for $T$ gives

$$T=\frac{2Mc^2\,c^2p^2\cos^2\delta}{(W+Mc^2)^2-c^2p^2\cos^2\delta}.$$

Since $W$ is below 1 MeV here and $Mc^2$ exceeds 11000 MeV, the denominator is $(Mc^2)^2$ up to a relative correction of about $2W/Mc^2$, at most a few parts in $10^4$. With $c^2p^2=W^2-(mc^2)^2=E(E+2mc^2)$,

$$T=T_{max}\cos^2\delta,\qquad T_{max}=\frac{2E(E+2mc^2)}{Mc^2}.$$

The largest recoil points along the beam. To find the electron energy that produces a given $T_{max}=T$, write $E(E+2mc^2)=Mc^2T/2$ and add $(mc^2)^2$ to both sides. The left side becomes $(E+mc^2)^2$, and the positive root is

$$E(T,M)=-mc^2+\sqrt{(mc^2)^2+\tfrac12Mc^2T}.$$

### Direct threshold

For silicon and $T=T_d$ the second term under the root is

$$\tfrac12\times26060.3\ \text{MeV}\times35\ \text{eV}=4.561\times10^5\ \text{keV}^2 .$$

Since $(mc^2)^2=2.611\times10^5\ \text{keV}^2$,

$$E_{dir}=\sqrt{7.172\times10^5}\ \text{keV}-511.0\ \text{keV}=335.9\ \text{keV}.$$

A numerical solution that keeps the full two-body kinematics gives 335.88 keV, so the heavy-atom approximation does no harm here. The isotope has a larger effect: the direct threshold is 345.4 keV for silicon-29 and 354.9 keV for silicon-30. Inserting the natural mean mass gives 336.9 keV, but this is not the threshold of any actual atom.

### Carbon on silicon

A recoil of tens of eV is tiny beside $Mc^2$, so the atoms obey Newtonian mechanics. Carbon arrives with velocity $v$ and leaves with $v'$; silicon, initially at rest, leaves with $u$. Momentum and energy conservation read

$$M_C(v-v')=M_{Si}u,\qquad M_C(v^2-v'^2)=M_{Si}u^2 .$$

Dividing the second equation by the first gives $v+v'=u$, so $v'=u-v$. Put this into the first:

$$M_C(2v-u)=M_{Si}u\quad\Rightarrow\quad u=\frac{2M_C}{M_C+M_{Si}}\,v .$$

The fraction of the carbon energy passed to silicon is therefore

$$k=\frac{M_{Si}u^2}{M_Cv^2}=\frac{4M_CM_{Si}}{(M_C+M_{Si})^2}=0.8403 .$$

The force law does not enter, provided that the force is conservative, the repulsion is strong enough to turn the approaching atoms back, and the atoms are well separated before and after. Integrated trajectories with a screened Coulomb (ZBL) potential and with a simple exponential repulsion both give 0.8403.

### Indirect threshold

Silicon receives 35 eV if carbon brings

$$T_C=\frac{T_d}{k}=\frac{35}{0.8403}\ \text{eV}=41.65\ \text{eV}.$$

The electron must supply this energy to carbon. The second term under the root is now $\tfrac12\times11177.9\ \text{MeV}\times41.65\ \text{eV}=2.328\times10^5\ \text{keV}^2$, and

$$E_{ind}=\sqrt{4.939\times10^5}\ \text{keV}-511.0\ \text{keV}=191.8\ \text{keV}.$$

Within the model, carbon recoils lower the threshold from about 336 to 192 keV, a reduction of 144 keV.

### Why the threshold falls

Define $X=E(E+2mc^2)$, which increases with $E$. The required values are $X_{dir}=M_{Si}c^2T_d/2$ and $X_{ind}=M_Cc^2T_d/(2k)$. Their ratio is

$$\frac{X_{ind}}{X_{dir}}=\frac{M_C}{M_{Si}}\,\frac{(M_C+M_{Si})^2}{4M_CM_{Si}}=\left(\frac{M_C+M_{Si}}{2M_{Si}}\right)^2=0.5105 .$$

The first factor, $M_C/M_{Si}$, is the gain from striking a light atom. The second, $1/k$, is the price of the unequal-mass collision. The product is below one precisely when the intermediary is lighter than silicon, whatever the value of $T_d$. A fictitious intermediary of 60 u raises the threshold to 667.4 keV, as this rule requires.

The ratio of the thresholds themselves does depend on $T_d$. If both electron energies were far below $mc^2$, then $X\approx2mc^2E$ and the ratio would be 0.51. If both were far above it, then $X\approx E^2$ and the ratio would be $\sqrt{0.5105}\approx0.71$. Here $191.8/335.9\approx0.57$, between these limits.

Longer head-on chains bring no further gain. Equal masses give $k=1$, and each change of species multiplies the energy by 0.8403. A chain that starts on carbon and ends on silicon contains at least one change, so it passes on at most the fraction $k$. A chain that starts on silicon passes on at most everything, which is the direct case. The lowest threshold is thus that of one carbon recoil and one silicon recoil.

### How much loss and misalignment can be borne

If carbon loses an energy $L$ before impact, it must start with $T_d/k+L$. At the direct threshold $X=M_{Si}c^2T_d/2$, so the largest carbon recoil is $2X/(M_Cc^2)=T_dM_{Si}/M_C$. The two routes cost the same when

$$L^*=T_d\left(\frac{M_{Si}}{M_C}-\frac1k\right)=39.95\ \text{eV}.$$

Now let the carbon–silicon line make an angle $\delta$ with the beam, without energy loss. The second collision is kept head-on, so the limit found here applies to carbon atoms that recoil exactly along the line. Off-centre hits by carbon atoms that recoil closer to the beam extend it somewhat: for a nearest neighbour and a ZBL repulsion cut off at the bond length, the limit found below grows by about $4^\circ$, to about $48^\circ$. A carbon atom that recoils along this line carries $T_{max}\cos^2\delta$. At the direct threshold this equals $T_d/k$ when

$$\cos^2\delta^*=\frac{M_C}{kM_{Si}}=\left(\frac{M_C+M_{Si}}{2M_{Si}}\right)^2,\qquad \delta^*=44.4^\circ .$$

For hits on nearest neighbours, this limit makes the sense of the beam important. In an ideal tetrahedron the four unit vectors from carbon to its silicon neighbours add to zero. Taking the scalar product of the sum with one of them gives $1+3\cos\theta=0$, so any two bonds have $\cos\theta=-1/3$. A beam along one carbon-to-silicon bond has a neighbour straight ahead, at $\delta=0$. If the beam is reversed, the three forward neighbours have $\cos\delta=1/3$, about $70.5^\circ$, which lies beyond $\delta^*$. A head-on hit on a nearest neighbour then offers no advantage over the direct route. More distant silicon atoms still can. In cubic SiC some lie at 1.91 bond lengths and $29.5^\circ$ from the beam, inside $\delta^*$, and one lies straight ahead of the carbon at three bond lengths. A carbon atom that reached the latter without loss would displace it at the same ideal threshold of 192 keV, but its path runs through rings of atoms about 0.18 nm from the axis, so a lossless flight is an idealisation.

## Comparison of the estimate with the solution

The estimate of 446 keV for the direct hit is 33% above the solution, while the 191 keV for the carbon route agrees with it to better than 1%. That agreement is accidental. The non-relativistic formula replaces $E$ by

$$\frac{X}{2mc^2}=E\left(1+\frac{E}{2mc^2}\right),$$

which is too large by a factor $1+335.9/1022.0=1.33$ for the direct route and $1+191.8/1022.0=1.19$ for the carbon route. In the carbon route the estimate also omitted $1/k$, which multiplies the result by 0.84. The two errors nearly cancel, since $1.19\times0.84\approx1.00$. The direct estimate has no second error to offset the first, so the estimate exaggerates the reduction: it gives a threshold ratio of 0.43 instead of 0.57.

## Reading the result for a real beam

Consider electron beams of 200 and 300 keV, such as a transmission electron microscope can supply. Both energies lie between the two thresholds. The largest recoils are as follows.

- **200 keV:** 18.76 eV for silicon hit directly and 43.73 eV for carbon, which can pass 36.74 eV to silicon.
- **300 keV:** 30.44 eV for silicon hit directly and 70.96 eV for carbon, which can pass 59.63 eV to silicon.

At 200 keV the carbon may lose only 2.08 eV on the way or, with no loss and a head-on hit on silicon, be misaligned by at most $12.6^\circ$. At 300 keV the corresponding allowances are 29.31 eV and $40.0^\circ$. The 200 keV beam therefore passes the ideal criterion by a small margin, whereas the 300 keV beam has room for sizeable losses.

A real crystal does not satisfy the assumption of a free carbon atom. A bound atom spends energy in leaving its site. The amount spent before impact is not calculated here, but its effect can be sized: losses of 5, 10 and 20 eV raise the indirect threshold to 211.4, 230.5 and 267.3 keV. The last loss equals a rough typical displacement threshold of carbon in SiC, 20 eV, which a direct hit reaches at 99.7 keV. Any loss of a few eV already puts the indirect threshold above 200 keV if $T_d$ is kept at 35 eV.

The value of $T_d$ is itself uncertain and depends on the recoil direction. For 30 eV the direct and indirect thresholds are 296.5 and 167.7 keV; for 40 eV they are 373.5 and 215.1 keV. A change of 5 eV is thus enough to move the 200 keV beam below the indirect threshold, or the 300 keV beam above the direct one.

Thermal and zero-point motion blur both thresholds. Let each atom have a velocity along the line with variance $\varepsilon/M$, independent of its neighbour's. For a harmonic oscillator, kinetic energy is half the mean energy, so $\varepsilon=M\langle v^2\rangle$ equals the whole mean energy:

$$\varepsilon=\frac{\hbar\omega}{2}\coth\frac{\hbar\omega}{2k_BT_0}.$$

A rough quantum $\hbar\omega=0.1$ eV and a temperature $T_0=300$ K give $\varepsilon=0.052$ eV. This quantum is typical of the optical modes. Modes of lower frequency have a smaller $\varepsilon$, so the choice tends to overstate the blur. A common $\varepsilon$ for both species is also a simplification. In a real diatomic lattice the light carbon atom carries more of the optical motion and has the larger $\varepsilon$, and the velocities of neighbours are correlated. In a direct hit the silicon velocity keeps its variance $\varepsilon/M_{Si}$. In the carbon route, with silicon moving at $w$ beforehand, reversal of the relative velocity gives

$$u=\frac{2M_Cv+(M_{Si}-M_C)w}{M_C+M_{Si}}.$$

The variances of $v$ and $w$ are $\varepsilon/M_C$ and $\varepsilon/M_{Si}$, so that of $u$ is

$$\varepsilon\,\frac{4M_C+(M_{Si}-M_C)^2/M_{Si}}{(M_C+M_{Si})^2}
=\frac{\varepsilon}{M_{Si}}\,\frac{4M_CM_{Si}+(M_{Si}-M_C)^2}{(M_C+M_{Si})^2}
=\frac{\varepsilon}{M_{Si}} .$$

With one common $\varepsilon$ and no correlation, the spread is the same for both routes. A favourable fluctuation of one standard deviation reduces the speed that the collisions must supply to $\sqrt{2T_d/M_{Si}}-\sqrt{\varepsilon/M_{Si}}$. The corresponding energy is

$$\left(\sqrt{T_d}-\sqrt{\varepsilon/2}\right)^2=33.12\ \text{eV},$$

and the thresholds become 321.2 and 182.8 keV. A simple valence-force model of the lattice, with an optical quantum of 0.10 to 0.12 eV, gives $\varepsilon\approx0.046$ to $0.054$ eV for carbon and $0.035$ to $0.039$ eV for silicon. The variance in the carbon route is then 13 to 20% larger than in the direct route, and the two thresholds move to about 323 to 324 and 183 to 184 keV, so these figures are good to a few keV only. Unfavourable fluctuations raise them, so the ideal values mark the centre of a blurred onset in this model.

The binary picture is itself approximate. A carbon atom of 41.65 eV would cross a bond of about 0.189 nm in 7.3 fs, against a vibration period of 41.4 fs. The lattice has little time to respond, but the ratio, about 0.18, is not negligible. In the ZBL potential the closest approach is 0.099 nm, about half the bond length, so the flight and the collision are not cleanly separated. If the ZBL motion starts at the bond length instead of at a large distance, the indirect threshold falls to about 186 keV. This shift only indicates the size of the effect, because the purely repulsive potential leaves out the bonding.

The 192 keV is therefore the threshold of an ideal sequence with cold, free atoms, and it says nothing about how often that sequence occurs. Its use is in interpretation: silicon displacement by a beam below 336 keV does not by itself show that $T_d$ is less than 35 eV, because a carbon recoil may have delivered the energy. For that explanation to hold, the beam must reach, within the thermal blur of roughly 10 keV, the indirect threshold with the carbon's losses included, which is 267 keV for a loss of 20 eV. The 192 keV is only the lossless limit. The remaining values are in the numerical output.

## Table of computed values

```
electron rest energy: 510.999 keV
C-12 mass: 12.0000 u; rest energy 11177.9 MeV
Si-28 mass: 27.9769 u; rest energy 26060.3 MeV
assumed Si displacement threshold: 35.0 eV
direct electron threshold: 335.9 keV
head-on C-to-Si energy share: 0.8403
share from trajectory, ZBL potential: 0.8403
share from trajectory, exponential: 0.8403
C recoil energy needed: 41.65 eV
indirect electron threshold: 191.8 keV
threshold lowering: 144.1 keV
exact-kinematics direct threshold: 335.88 keV
exact-kinematics indirect: 191.81 keV
ratio of E(E+2mc^2), indirect/direct: 0.5105
same ratio from numerical thresholds: 0.5105
threshold via fictitious 60 u atom: 667.4 keV
best chain of up to 6 atoms: 191.8 keV
natural mean masses, direct: 336.9 keV
natural mean masses, indirect: 192.1 keV
200 keV beam: max direct Si recoil 18.76 eV
200 keV beam: max C recoil 43.73 eV
200 keV beam: max Si recoil via C 36.74 eV
200 keV beam: C loss tolerated 2.08 eV
200 keV beam: misalignment allowed 12.6 deg
300 keV beam: max direct Si recoil 30.44 eV
300 keV beam: max C recoil 70.96 eV
300 keV beam: max Si recoil via C 59.63 eV
300 keV beam: C loss tolerated 29.31 eV
300 keV beam: misalignment allowed 40.0 deg
indirect threshold, C loses 5 eV: 211.4 keV
indirect threshold, C loses 10 eV: 230.5 keV
indirect threshold, C loses 20 eV: 267.3 keV
C loss that removes the advantage: 39.95 eV
misalignment that removes it: 44.4 deg
Si threshold 30 eV: direct 296.5 keV, indirect 167.7 keV
Si threshold 40 eV: direct 373.5 keV, indirect 215.1 keV
rough vibrational quantum: 0.10 eV
temperature: 300 K
thermal energy M<v^2>: 0.0521 eV
required mean Si energy, one-sigma help: 33.12 eV
direct threshold, one-sigma help: 321.2 keV
indirect threshold, one-sigma help: 182.8 keV
rough C-Si bond length: 0.189 nm
closest C-Si approach, ZBL: 0.099 nm
C flight time over one bond: 7.3 fs
lattice vibration period: 41.4 fs
rough C displacement threshold: 20 eV
electron threshold for C displacement: 99.7 keV
```
